\section*{Spurious energy gain from spreading one defect electron over identical sites}

\section{The model and the claimed gain}

\textbf{Q:} An approximate calculation of implanted silicon places one extra electron on several equivalent defects at once, a fraction on each. The defects are far apart. What energy does such a calculation assign to a fraction of an electron?

\textbf{A:} Take $M$ identical sites with no coupling between them, and let $n_i$ be the mean number of extra electrons on site $i$. There is one extra electron in all:
\begin{equation}
n_i\ge 0,\qquad \sum_{i=1}^{M} n_i=1 .
\end{equation}
The model for the approximate functional is
\begin{equation}
E(n)=e_0 n+\frac{U}{2}n^2,\qquad U>0,
\label{site}
\end{equation}
with the energy of the empty site as zero. Here $U=d^2E/dn^2$ is the curvature of the functional at fixed lattice. It is not a measured pairing energy. The quadratic term represents the electron density repelling itself: if the density on a site is $n$ times a fixed shape, its classical Coulomb energy is proportional to $n^2$. For a fixed shape, approximate exchange removes part of this. In a self-consistent calculation the shape also adjusts to the charge, and $U$ stands for the net curvature. For now the atoms do not move and charges on different sites do not interact.

\textbf{Q:} Then compare the electron on one site with the electron shared evenly. Do not drop $e_0$ without a reason.

\textbf{A:} For any distribution the total is
\begin{equation}
E_{\rm tot}=e_0\sum_i n_i+\frac U2\sum_i n_i^2
=e_0+\frac U2\sum_i n_i^2 ,
\label{total}
\end{equation}
because the occupations sum to one. The linear term is therefore the same for every distribution and cancels from differences. With the electron on one site, $\sum_i n_i^2=1$. With $n_i=1/M$, there are $M$ equal terms:
\begin{align}
E_{\rm loc}&=e_0+\frac U2,\\
E_{\rm even}&=e_0+\frac U2\,M\left(\frac1M\right)^2=e_0+\frac{U}{2M}.
\end{align}
Define the lowering $L$ as localized minus spread energy, so that a positive value favours spreading. Then
\begin{equation}
L=E_{\rm loc}-E_{\rm even}=\frac U2-\frac U{2M}
=\frac U2\left(1-\frac1M\right).
\label{main}
\end{equation}
For $M=1$ there is nothing to share and $L=0$. For large $M$ it approaches $U/2$, the whole quadratic energy of the localized electron.

\textbf{Q:} Perhaps an uneven distribution does still better.

\textbf{A:} Write $n_i=1/M+d_i$. The constraint gives $\sum_i d_i=0$, so
\begin{align}
\sum_i n_i^2&=\sum_i\left(\frac1{M^2}+\frac{2d_i}{M}+d_i^2\right)\nonumber\\
&=\frac1M+\frac2M\sum_i d_i+\sum_i d_i^2
=\frac1M+\sum_i d_i^2 .
\end{align}
The last sum is zero when every $d_i$ vanishes and positive otherwise. The even spread is thus the unique minimum of this model. A spread over $K$ of the $M$ sites gains $(U/2)(1-1/K)$, which grows with each site added.

\textbf{Q:} Might there be a barrier that keeps an electron on one site once it is there?

\textbf{A:} Not in this model. Move a fraction $x$ from one site to an empty one. The lowering along this path is
\begin{equation}
\frac U2\left[1-(1-x)^2-x^2\right]
=\frac U2\left(2x-2x^2\right)=Ux(1-x).
\end{equation}
Its initial slope is $U$, so the energy falls at once. It is lowest at $x=1/2$, where the lowering is $U/4$, in agreement with Eq.~\eqref{main} for $M=2$.

\section{Why the gain is spurious}

\textbf{Q:} So far you have shown a gain. Electrons do lower their energy by delocalizing, as in a chemical bond. Why call this one spurious?

\textbf{A:} A bond gains energy through a coupling between its sites, and here there is none. Let $|i\rangle$ be the state with the electron on site $i$. Since the sites are identical and uncoupled, $H|i\rangle=E_1|i\rangle$ with the same $E_1$ for all $i$. For any normalized state $|\psi\rangle=\sum_i c_i|i\rangle$,
\begin{equation}
\langle\psi|H|\psi\rangle=\sum_{ij}c_i^*c_j\langle i|H|j\rangle
=E_1\sum_i|c_i|^2=E_1 .
\end{equation}
The true energy does not depend on the distribution $n_i=|c_i|^2$, so the true lowering is zero. All of Eq.~\eqref{main} is error.

\textbf{Q:} But a site holding half an electron should still have some repulsion energy.

\textbf{A:} Half is an average. Let $N_i$ be the number operator of site $i$. In a one-electron state a count on that site finds 0 or 1, and both numbers equal their own squares, so $\langle N_i^2\rangle=\langle N_i\rangle=n_i$. An on-site repulsion between pairs of electrons then gives
\begin{equation}
\left\langle\frac U2N_i(N_i-1)\right\rangle
=\frac U2\left(\langle N_i^2\rangle-\langle N_i\rangle\right)=0 .
\end{equation}
There is no second electron to repel. The model functional uses the square of the mean, $n_i^2$, where the mean of the square, $n_i$, belongs. To compare them, give the true site energy the same values as Eq.~\eqref{site} at $n=0$ and $n=1$. Between these points it is the straight line
\begin{equation}
E_{\rm true}(n)=\left(e_0+\frac U2\right)n ,
\end{equation}
since a site with mean occupation $n$ is full with probability $n$ and empty otherwise. The error per site is
\begin{equation}
E(n)-E_{\rm true}(n)=\frac U2n^2-\frac U2n=-\frac U2n(1-n).
\label{error}
\end{equation}
The number variance is $\langle N_i^2\rangle-\langle N_i\rangle^2=n_i-n_i^2=n_i(1-n_i)$. The functional therefore rewards number fluctuations by $U/2$ times their summed variance. In the even state that sum is $M(1/M)(1-1/M)=1-1/M$, which returns Eq.~\eqref{main}.

As a numerical case, a random one-electron state on four sites, each with two spin states, has a summed variance of 0.698. With $U=0.5$ eV the error is $-0.25\times0.698=-0.174$ eV, while the directly evaluated pair repulsion is zero.

\textbf{Q:} If the error is known, subtract it.

\textbf{A:} Adding $(U/2)n(1-n)$ to each site does so within this model:
\begin{equation}
e_0n+\frac U2n^2+\frac U2n-\frac U2n^2=\left(e_0+\frac U2\right)n .
\end{equation}
The strength must match the functional's own curvature. If $U'$ is used instead, the remaining quadratic term is $(U-U')n^2/2$, and the steps leading to Eq.~\eqref{main} give a remaining lowering $(U-U')(1-1/M)/2$. With $U'>U$ this is negative, and the correction now favours localization spuriously.

\textbf{Q:} Does the argument need empty sites, or would it hold for a missing electron?

\textbf{A:} Let each site start with $N_0$ electrons, let $s=+1$ for an added electron and $s=-1$ for a hole, and let $n$ be the added or missing fraction. Then
\begin{equation}
\frac U2(N_0+sn)^2=\frac U2N_0^2+sUN_0n+\frac U2n^2,
\end{equation}
because $s^2=1$. The constant and the linear term do not depend on how a total of one is distributed, so Eq.~\eqref{main} holds for the hole too. The condition is that the same $U$ applies over the range of occupation used.

\section{A cluster of defects in silicon}

\textbf{Q:} Put numbers in. How large is the error next to other energies in implanted material?

\textbf{A:} Take eight equivalent deep defects at the corners of a cube with a 5 nm edge, and $U=0.5$ eV. Then
\begin{equation}
L=\frac{0.5}{2}\left(1-\frac18\right)\ {\rm eV}=0.219\ {\rm eV}.
\end{equation}
For $M=2$, 4 and 16 the values are 0.125, 0.188 and 0.234 eV. Half of the limiting value $U/2=0.25$ eV is reached with two sites. A numerical minimization over all allowed occupations, started from random ones, returned the even spread and these four lowerings.

\textbf{Q:} You froze the lattice. A trapped electron pushes its neighbours aside, and that should hold it in place.

\textbf{A:} It does oppose the spreading. Let one distortion $x$ on each site have stiffness $k$ and couple linearly to the charge with strength $g$. The lattice energy is $kx^2/2-gxn$. Setting its derivative to zero gives $x=gn/k$, and then
\begin{equation}
\frac k2\frac{g^2n^2}{k^2}-\frac{g^2n^2}{k}
=-\frac{g^2}{2k}n^2\equiv-E_Rn^2 .
\end{equation}
Here $E_R$ is the relaxation energy of a full electron on one site, with the atoms treated as classical. The quadratic coefficient changes from $U/2$ to $U/2-E_R$, so the functional now gives
\begin{equation}
L_R=\left(\frac U2-E_R\right)\left(1-\frac1M\right).
\end{equation}
With the true, linear electronic energy, the term $-E_Rn^2$ is all that distinguishes the distributions. The localized state then lies \emph{below} the even one by $E_R(1-1/M)$.

For $E_R=0.1$ eV the functional favours spreading by $0.15\times0.875=0.131$ eV, whereas localization should win by $0.1\times0.875=0.088$ eV. The order is reversed, as it is whenever $0<E_R<U/2$. The two numbers add up to 0.219 eV: relaxation turns the true tie into a preference for the localized state, but the functional's error in the energy difference is still Eq.~\eqref{main}. If $E_R>U/2$, the functional does localize the electron, but binds it too weakly by that same amount.

\textbf{Q:} No two defects in a damaged crystal have quite the same energy.

\textbf{A:} Keep the lattice fixed again, and let half the sites lie at $+\delta$ and half at $-\delta$, so $M$ is even. Minimize $\sum_i(\varepsilon_in_i+Un_i^2/2)$ with a multiplier $\mu$ for the constraint:
\begin{equation}
\varepsilon_i+Un_i=\mu .
\end{equation}
Summing over sites, with $\sum_i\varepsilon_i=0$ and $\sum_in_i=1$, gives $\mu=U/M$. Hence $n_i=1/M-\varepsilon_i/U$. All occupations are positive if $\delta<U/M$. Since $\sum_i\varepsilon_i^2=M\delta^2$,
\begin{align}
\sum_i\varepsilon_in_i&=-\frac{M\delta^2}{U},\\
\frac U2\sum_in_i^2&=\frac U2\left(\frac1M+\frac{M\delta^2}{U^2}\right)
=\frac U{2M}+\frac{M\delta^2}{2U}.
\end{align}
The spread energy is their sum, $U/(2M)-M\delta^2/(2U)$. The best localized state sits on a low site, at $U/2-\delta$. The lowering becomes
\begin{equation}
L_\delta=\frac U2\left(1-\frac1M\right)-\delta+\frac{M\delta^2}{2U}.
\end{equation}
With $\delta=0.02$ eV, below the limit $U/M=0.0625$ eV, this is $0.2188-0.0200+0.0032=0.202$ eV. The occupations are 0.085 and 0.165. An offset of this size makes the sharing uneven but does not stop it. At $\delta=U/M$ the high sites empty, and beyond it the electron spreads over the $M/2$ low sites, with lowering $(U/2)(1-2/M)$.

\textbf{Q:} You also left out the repulsion between the fractional charges and the real tunnelling between defects.

\textbf{A:} In a functional that does not cancel it, the repulsion adds $\sum_{i<j}n_in_jV_{ij}$. This too is an artefact, since one electron does not repel itself, but it opposes spreading. A cube of edge $a$ has 12 edges, 12 face diagonals and 4 body diagonals, so for $n_i=1/8$ and relative permittivity $\epsilon_r$
\begin{equation}
\frac{e^2}{4\pi\epsilon_0\epsilon_r}\,\frac1{64a}
\left(12+\frac{12}{\sqrt2}+\frac4{\sqrt3}\right)=0.009\ {\rm eV}
\end{equation}
for $a=5$ nm and $\epsilon_r=11.7$. By itself it reduces 0.219 to 0.210 eV.

For tunnelling, treat each defect as a zero-range well with a level $0.4$ eV deep. Outside the wells the symmetric state is a sum of terms $e^{-qr}/r$, one centred on each site. Close to one site it behaves as
\begin{equation}
\frac1r-q+\sum_j\frac{e^{-qr_j}}{r_j},
\end{equation}
where $r_j$ are the distances to the other sites. An isolated well with decay constant $\kappa$ requires $1/r-\kappa$ there. Matching the constants gives $q=\kappa+\sum_je^{-qr_j}/r_j$. The binding energy scales as $q^2$, so in this estimate the true gain is $0.4\,(q^2/\kappa^2-1)$ eV. It is $3\times10^{-4}$ eV for an effective mass of 0.19 electron masses and $2\times10^{-8}$ eV for 0.98. These are two isotropic estimates for an anisotropic band. They also assume a parabolic band, which is doubtful for a level this deep in the gap. A two-band decay law, $\kappa^2\propto E(1-E/E_g)$ with level depth $E$ and gap $E_g=1.12$ eV, raises the larger gain to about 0.004 eV. This is still far below 0.219 eV, so at this distance the uncoupled model is adequate for estimating the error. At shorter distances the gain rises roughly exponentially, and real delocalization must then be treated together with the error.

\textbf{Q:} At room temperature the electron could be on any of the eight sites anyway. Is an even occupation not the right answer?

\textbf{A:} As a thermal average over equivalent sites, yes. That average is a mixture of states with a whole electron on one site or another. Its energy equals that of each member, and its free energy is lower by the entropy term $k_BT\ln M$, which is $0.0259\times\ln8=0.054$ eV at 300 K. The functional instead produces one state with an eighth of an electron on every site, and assigns it a lower energy even at zero temperature. The atoms show the difference: in the mixture one site at a time is fully distorted, while in the functional's state all eight are distorted by an eighth of that.

\textbf{Q:} How close is any of this to a real wafer?

\textbf{A:} The parameters are illustrative values, chosen with deep defects in heavily damaged, partly annealed silicon in mind. One defect per cube volume is $8\times10^{18}$ cm$^{-3}$, a high density. $U$, $E_R$ and the level depth vary from defect to defect, and $U$ also varies with the functional, so 0.219 eV is a scale and not a prediction for a named defect. Real material breaks the assumptions of a rigid lattice and of identical sites. For the numbers used here, each change taken separately, the first moves the functional's lowering to 0.131 eV and the second to 0.202 eV. With half the sites low and half high, the lowering stops falling at $(U/2)(1-2/M)=0.188$ eV. Other arrangements can reduce it further: a single site lying below all the others by $U$ or more holds the whole electron, and the lowering is then zero. None of these lowerings is something a wafer would show. They are artefacts of a calculation, and they matter when it is used to decide where a carrier is trapped or how the atoms around it relax.

\section{A functional in actual use}

\textbf{Q:} You assumed the quadratic law. Show me a functional that behaves this way.

\textbf{A:} Take hydrogen, where one electron is all there is, in the local spin-density approximation (LSDA). A self-consistent atom with a whole electron has $E(1)=-13.02$ eV, and with half an electron $E(1/2)=-7.87$ eV. A bare proton has zero energy. Two half-filled atoms at infinite distance therefore lie lower than one atom and one proton by
\begin{equation}
E(1)-2E(1/2)=-13.02+15.74=2.72\ {\rm eV}.
\end{equation}
Hartree--Fock theory, in which exchange cancels the self-repulsion of a single electron, gives $-13.60$ and $-6.80$ eV in the same basis, and no lowering. That cancellation is shown here for one electron. It does not make Hartree--Fock energies linear for a defect with many electrons.

\textbf{Q:} Half an electron in an atom is a device of the calculation. Use one whole electron.

\textbf{A:} Put it in a single orbital spread equally over two protons at a distance $R=20$ bohr, built from the half-filled atomic orbitals. The LSDA lowering is then 2.38 eV. The difference from 2.72 eV is electrostatic. In atomic units the protons repel by $1/R$. Each half electron is attracted to the other proton by $-1/(2R)$, together $-1/R$. The two halves repel by $1/(4R)$, so the sum is $1/(4R)=0.34$ eV. For the localized electron the terms are $1/R-1/R=0$. Thus $2.72-0.34=2.38$ eV. Hartree--Fock again gives zero, because exchange also cancels the repulsion between the two halves.

\textbf{Q:} And is the LSDA energy really quadratic?

\textbf{A:} Approximately, between half and full occupation. At small $n$ the curvature falls and finally turns negative. The self-consistent orbitals make the energy stationary, so the derivative $dE/dn$ equals the energy of the partly filled orbital. For Eq.~\eqref{site} that derivative is $e_0+Un$, and $U$ is its slope. The orbital energy is $-13.34$ eV at $n=1/2$ and $-7.32$ eV at $n=1$, so
\begin{equation}
U\approx\frac{-7.32+13.34}{1/2}\ {\rm eV}\approx12\ {\rm eV},\qquad \frac U4\approx3.0\ {\rm eV}.
\end{equation}
This exceeds the computed 2.72 eV by about 11 per cent of the latter. The dependence on $M$ also departs from the model. Four distant quarter-filled atoms gain 3.68 eV, which is 1.35 times the gain for two, where Eq.~\eqref{main} gives $(3/4)/(1/2)=1.5$. A departure is to be expected: for a density of fixed shape, local exchange scales as $n^{4/3}$ and not as $n^2$. The quadratic law gives the sign here, and the approximate size for two sites. Its overestimate grows with $M$: with $U\approx12$ eV it gives 4.5 eV for four atoms against 3.68 eV, and 5.3 eV for eight atoms, the number used in the silicon example, against 3.76 eV. For large $M$, where each site holds very little charge, the functional's own $E(1/M)$ should replace it, and the lowering of the even spread is then $E(1)-M\,E(1/M)$. This does not keep growing with $M$. For a density of fixed shape, spreading saves repulsion in proportion to $1-1/M$ but loses exchange in proportion to $1-M^{-1/3}$, and the loss goes on rising after the saving has nearly levelled off. For hydrogen in LSDA the lowering is largest near six sites and then falls, so with many more sites an even spread over all of them is no longer the functional's lowest state. The numerical output that follows lists most of the values with more digits.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Curvature U: 0.500 eV
M = 2: spread energy 0.12500 eV, lowering 0.12500 eV
M = 4: spread energy 0.06250 eV, lowering 0.18750 eV
M = 8: spread energy 0.03125 eV, lowering 0.21875 eV
M = 16: spread energy 0.01562 eV, lowering 0.23438 eV
Localized energy U/2: 0.25000 eV
Random one-electron state, true repulsion: 0.00000 eV
Same state, functional error: -0.17446 eV
Same state, summed number variance: 0.69785
Relaxation energy E_R: 0.100 eV
M = 8, functional's lowering with relaxation: 0.13125 eV
M = 8, true preference for localization: 0.08750 eV
Site offset delta: 0.020 eV; limit U/M: 0.0625 eV
M = 8, lowering with offsets: 0.20195 eV
Occupations with offsets: 0.0850 and 0.1650
Cube edge: 5.0 nm; relative permittivity: 11.7
Defect density, one per cube volume: 8.00e+18 cm^-3
Repulsion between fractional charges: 0.00877 eV
Level depth: 0.40 eV
Mass 0.19 (light): decay length 0.708 nm, tunnelling gain 3.02e-04 eV
Mass 0.98 (heavy): decay length 0.312 nm, tunnelling gain 1.62e-08 eV
Temperature: 300 K; kT: 0.02585 eV
Site-choice entropy term kT ln M: 0.05376 eV
Proton distance R: 20.0 bohr; basis: aug-cc-pvtz
LSDA: E(1) -13.0209 eV, E(1/2) -7.8703 eV
LSDA: atom-based lowering M=2 2.7198 eV, M=4 3.6776 eV
LSDA: two-proton lowering 2.3797 eV
LSDA: orbital energy at n=1 -7.3161 eV, at n=1/2 -13.3415 eV
LSDA: curvature from slope 12.0507 eV, quadratic estimate for M=2 3.0127 eV
LSDA: fractional-charge repulsion 1/(4R) 0.3401 eV
Hartree-Fock: E(1) -13.6008 eV, E(1/2) -6.8004 eV
Hartree-Fock: atom-based lowering M=2 0.0000 eV, M=4 0.0000 eV
Hartree-Fock: two-proton lowering 0.0000 eV
\end{verbatim}
